# Debugging a numerical check: At what supply voltage does 77 K logic repay its refrigeration?

```python
# Result under test: logic at Tc, cooled by a Carnot refrigerator that rejects
# heat at Th, costs the same work per switching cycle as logic at Th when
#     V_cold / V_hot = sqrt(Tc / Th)      (same constant load C, no leakage or short-circuit current).
# Circuit units: V, mA, fF, ps, so that energy is in fJ and charge in fC.
# phi = kT/q is the thermal voltage, n the subthreshold slope factor,
# beta the transistor gain, VT the threshold voltage.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

T_HOT, T_COLD = 300.0, 77.0
V_HOT, C_LOAD = 0.70, 1.0
SLOPE, BETA, VT_HOT = 1.1, 1.0, 0.30
CYCLE_TIME = 1.0e4          # ps between full cycles of one node
ETA = 0.20                  # rough fraction of Carnot performance


def phi(temp):
    return sc.k * temp / sc.e


def current(vg, vd, temp, vt):
    """Charge-based long-channel law, source grounded, in mA."""
    p = phi(temp)
    pinch = (vg - vt) / SLOPE
    forward = np.logaddexp(0.0, pinch / (2 * p)) ** 2
    reverse = np.logaddexp(0.0, (pinch - vd) / (2 * p)) ** 2
    return 2 * SLOPE * BETA * p**2 * (forward - reverse)


def simulated_heat(v, temp, vt, cap=lambda x: C_LOAD):
    """Heat in pull-up and pull-down devices from the time evolution."""
    def rise(t, y):
        i = current(v, v - y[0], temp, vt)
        return [i / cap(y[0]), i * (v - y[0])]

    def fall(t, y):
        i = current(v, y[0], temp, vt)
        return [-i / cap(y[0]), i * y[0]]

    opts = dict(method="LSODA", rtol=1e-9, atol=1e-11)
    up = solve_ivp(rise, (0, 500), [0.0, 0.0], **opts)
    down = solve_ivp(fall, (0, 500), [v, 0.0], **opts)
    assert up.success and down.success
    return up.y[1, -1], down.y[1, -1]


def gas_refrigerator(tc, th):
    """Work per heat removed, from p dV round a monatomic ideal-gas cycle."""
    v1, v2 = 1.0, 2.0
    shrink = (tc / th) ** 1.5
    v3, v4 = v2 * shrink, v1 * shrink
    heat = quad(lambda v: tc / v, v1, v2)[0]
    by_gas = heat
    by_gas += quad(lambda v: tc * v2**(2/3) / v**(5/3), v2, v3)[0]
    by_gas += quad(lambda v: th / v, v3, v4)[0]
    by_gas += quad(lambda v: th * v4**(2/3) / v**(5/3), v4, v1)[0]
    return -by_gas / heat


def delay(v, temp, vt):
    """Time to discharge the load from v to v/2 with the gate at v."""
    return quad(lambda x: C_LOAD / current(v, x, temp, vt), v / 2, v)[0]


# Refrigeration work, ideal and with temperature gaps in the exchangers
work_per_heat = gas_refrigerator(T_COLD, T_HOT)
assert abs(work_per_heat - (T_HOT / T_COLD - 1)) < 1e-8
gap_work = gas_refrigerator(70.0, 310.0)
assert abs(gap_work - (310.0 / 70.0 - 1)) < 1e-8

# Threshold that keeps the off-current on cooling
i_off = current(0.0, V_HOT, T_HOT, VT_HOT)
vt_cold = brentq(lambda x: np.log(current(0.0, 0.35, T_COLD, x) / i_off),
                 0.01, 0.30)
ph, pc = phi(T_HOT), phi(T_COLD)
vt_formula = SLOPE * pc * (VT_HOT / (SLOPE * ph) + 2 * np.log(pc / ph))
assert abs(vt_cold - vt_formula) < 5e-4   # weak-inversion approximation

# Subthreshold swing from the full current law
swing = {}
for temp, vt in ((T_HOT, VT_HOT), (T_COLD, vt_cold)):
    step = 1e-3
    a = current(-0.2 - step, 0.35, temp, vt)
    b = current(-0.2 + step, 0.35, temp, vt)
    swing[temp] = 2 * step / np.log10(b / a)
    ideal_swing = SLOPE * phi(temp) * np.log(10)
    assert abs(swing[temp] / ideal_swing - 1) < 1e-3

# Switching heat and break-even, formula against simulation
hot_up, hot_down = simulated_heat(V_HOT, T_HOT, VT_HOT)
e_hot = C_LOAD * V_HOT**2
assert abs(hot_up - e_hot / 2) < 1e-5 and abs(hot_down - e_hot / 2) < 1e-5


def simulated_break_even(overhead):
    return brentq(lambda v: overhead * sum(simulated_heat(v, T_COLD, vt_cold))
                  - (hot_up + hot_down), 0.12, 0.70, xtol=1e-7)


ratio = np.sqrt(T_COLD / T_HOT)
v_cold = V_HOT * ratio
v_cold_sim = simulated_break_even(1 + work_per_heat)
assert abs(v_cold_sim - v_cold) < 1e-5
assert abs(ratio - 0.51) < 0.005
real_overhead = 1 + (T_HOT / T_COLD - 1) / ETA
v_real = V_HOT / np.sqrt(real_overhead)
assert abs(simulated_break_even(1 + work_per_heat / ETA) - v_real) < 1e-5
v_gap = V_HOT / np.sqrt(1 + gap_work)
e_cold = C_LOAD * v_cold**2

# Leakage, with equal off-current at both temperatures
leak_hot = i_off * V_HOT * CYCLE_TIME
v_leak = brentq(lambda v: (C_LOAD * v**2 + i_off * v * CYCLE_TIME)
                * T_HOT / T_COLD - e_hot - leak_hot, 0.1, 0.7)
idle_time_us = C_LOAD * V_HOT / i_off * 1e-6

# Part of the load is channel charge, which appears only above threshold
C_CHANNEL = 0.30


def channel_charge(v, temp, vt):
    w = SLOPE * phi(temp)
    return C_CHANNEL * w * (np.logaddexp(0, (v - vt) / w)
                            - np.logaddexp(0, -vt / w))


c_fixed = C_LOAD - channel_charge(V_HOT, T_HOT, VT_HOT) / V_HOT


def nonlinear_energy(v):
    return v * (c_fixed * v + channel_charge(v, T_COLD, vt_cold))


v_nonlinear = brentq(lambda v: nonlinear_energy(v) * T_HOT / T_COLD - e_hot,
                     0.1, 0.7)
sim_nl = sum(simulated_heat(
    v_nonlinear, T_COLD, vt_cold,
    lambda x: c_fixed + C_CHANNEL * expit((x - vt_cold) / (SLOPE * pc))))
assert abs(sim_nl - nonlinear_energy(v_nonlinear)) < 1e-5

# Speed
VT_RISE = 0.15              # rough threshold rise on cooling, V
d_hot = delay(V_HOT, T_HOT, VT_HOT)
d_cold = delay(v_cold, T_COLD, vt_cold)
d_same = delay(v_cold, T_COLD, VT_HOT)
d_risen = delay(v_cold, T_COLD, VT_HOT + VT_RISE)
d_real = delay(v_real, T_COLD, vt_cold)
assert d_cold < 1.5 * d_hot and d_same > 5 * d_hot and d_risen > d_same

# Off-current growth from threshold error and drain-induced lowering
VT_ERROR, DIBL = 0.020, 0.05


def off_growth(shift, v, temp, vt):
    return current(0, v, temp, vt - shift) / current(0, v, temp, vt)


err_hot = off_growth(VT_ERROR, V_HOT, T_HOT, VT_HOT)
err_cold = off_growth(VT_ERROR, v_cold, T_COLD, vt_cold)
dibl_hot = off_growth(DIBL * V_HOT, V_HOT, T_HOT, VT_HOT)
dibl_cold = off_growth(DIBL * v_cold, v_cold, T_COLD, vt_cold)

# Source-drain tunnelling, symmetric parabolic barrier, no drain bias (energies in eV)
GATE_LENGTH = 20e-9         # the full supply across an off device raises the factor
barrier = vt_cold / SLOPE   # transmission of an unbounded parabola; cut off at the gate ends, mass 0.19 gives 1.49


def tunnelling_growth(mass):
    m = mass * sc.m_e
    rate = (np.pi * GATE_LENGTH / 2 * np.sqrt(2 * m / (barrier * sc.e))
            / sc.hbar * sc.e)                       # exponent per eV
    depth = 0.4 * barrier
    x0 = GATE_LENGTH / 2 * np.sqrt(depth / barrier)
    # x = x0*s inside the forbidden region
    action = 2 * x0 / sc.hbar * quad(
        lambda s: np.sqrt(2 * m * depth * sc.e * max(0, 1 - s * s)), -1, 1)[0]
    assert abs(action / (rate * depth) - 1) < 1e-5
    numeric = quad(lambda e: expit(rate * (e - barrier))
                   * np.exp(-(e - barrier) / pc) / pc,
                   0, barrier + 40 * pc, points=[barrier], limit=200)[0]
    b = 1 / (rate * pc)
    assert b < 1
    # the formula extends the energy range below the source band edge
    assert abs(numeric / (np.pi * b / np.sin(np.pi * b)) - 1) < 0.01
    return numeric


tunnel_light = tunnelling_growth(0.19)
tunnel_heavy = tunnelling_growth(0.92)

# Exponential band tail of width TAIL joined to a constant density of states
TAIL = 0.004
band = quad(lambda e: expit(-(e + barrier) / pc), 0, 40 * pc)[0]
tail = quad(lambda e: np.exp(e / TAIL) * expit(-(e + barrier) / pc),
            -40 * TAIL, 0, points=[-barrier], limit=200)[0]
tail_growth = (band + tail) / band
# the formula uses Boltzmann filling of the whole tail
assert abs(tail_growth * (1 - TAIL / pc) - 1) < 0.02
vt_extra = SLOPE * pc * np.log(tail_growth * tunnel_light)
d_extra = delay(v_cold, T_COLD, vt_cold + vt_extra)

# Degeneracy of the on-state: two light valleys of a (001) surface, 1 nm
# equivalent oxide, inversion layer treated as a sheet of zero thickness
c_ox = 3.9 * sc.epsilon_0 / 1e-9
sheet = c_ox * (v_cold - vt_cold) / sc.e
dos = 2 * 0.19 * sc.m_e / (np.pi * sc.hbar**2)      # per J per m^2
fermi = sheet / dos / sc.e
charge_loss = 1 / (1 + sc.e**2 * dos / c_ox)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hot temperature", T_HOT, "K")
show("Cold temperature", T_COLD, "K")
show("Hot supply", V_HOT, "V")
show("Load capacitance", C_LOAD, "fF")
show("Carnot work per heat removed", work_per_heat)
show("Total work per cold heat", 1 + work_per_heat)
show("Break-even voltage ratio", ratio)
show("Voltage reduction", 100 * (1 - ratio), "%")
show("Break-even supply, formula", v_cold, "V")
show("Break-even supply, simulated", v_cold_sim, "V")
show("Hot energy per cycle", e_hot, "fJ")
show("Simulated pull-up heat, hot", hot_up, "fJ")
show("Simulated pull-down heat, hot", hot_down, "fJ")
show("Cold heat per cycle", e_cold, "fJ")
show("Refrigerator work per cycle", e_cold * work_per_heat, "fJ")
show("Slope factor n", SLOPE)
show("Transistor gain", BETA, "mA/V^2")
show("kT/q hot", 1e3 * ph, "mV")
show("kT/q cold", 1e3 * pc, "mV")
show("Swing hot", 1e3 * swing[T_HOT], "mV/decade", 3)
show("Swing cold", 1e3 * swing[T_COLD], "mV/decade", 3)
show("Threshold hot", VT_HOT, "V")
show("Off-current, both cases", i_off * 1e9, "pA", 3)
show("Retuned cold threshold", 1e3 * vt_cold, "mV", 3)
show("Retuned threshold, formula", 1e3 * vt_formula, "mV", 3)
show("Half-swing delay hot", d_hot, "ps", 3)
show("Delay cold, retuned", d_cold, "ps", 3)
show("Delay cold, threshold unchanged", d_same, "ps", 3)
show("Assumed threshold rise", VT_RISE, "V")
show("Delay cold, risen threshold", d_risen, "ps", 2)
show("Cooler fraction of Carnot", ETA)
show("Total work per heat, real cooler", real_overhead)
show("Voltage ratio, real cooler", v_real / V_HOT, "", 3)
show("Supply, real cooler", v_real, "V", 3)
show("Delay at that supply", d_real, "ps", 3)
show("Supply, cooler 70 K to 310 K", v_gap, "V", 3)
show("Time between cycles", CYCLE_TIME / 1e3, "ns")
show("Hot leakage energy per cycle", leak_hot, "fJ", 2)
show("Supply shift from leakage", 1e3 * (v_leak - v_cold), "mV", 2)
show("Idle time, leakage = switching", idle_time_us, "us", 2)
show("Channel part of capacitance", C_CHANNEL, "fF")
show("Supply with channel charge", v_nonlinear, "V", 3)
show("Threshold error", 1e3 * VT_ERROR, "mV")
show("Off-current factor, error, hot", err_hot, "", 2)
show("Off-current factor, error, cold", err_cold, "", 2)
show("Drain-induced lowering", 1e3 * DIBL, "mV/V")
show("Off-current factor, drain, hot", dibl_hot, "", 2)
show("Off-current factor, drain, cold", dibl_cold, "", 2)
show("Gate length", GATE_LENGTH * 1e9, "nm")
show("Cold off-state barrier", 1e3 * barrier, "meV", 3)
show("Tunnelling factor without drain bias, mass 0.19", tunnel_light, "", 3)
show("Tunnelling factor without drain bias, mass 0.92", tunnel_heavy, "", 3)
show("Band-tail width", 1e3 * TAIL, "meV")
show("Band-tail off-current factor", tail_growth, "", 3)
show("Threshold rise to offset both, tunnelling factor held fixed", 1e3 * vt_extra, "mV", 2)
show("Delay with that rise", d_extra, "ps", 3)
show("Cold on-state sheet density before filling loss", sheet * 1e-4, "cm^-2", 2)
show("Cold on-state Fermi energy before filling loss", 1e3 * fermi, "meV", 2)
show("Channel charge lost, relative to Fermi level fixed at band edge", 100 * charge_loss, "%", 2)
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 191, in <module>
    tunnel_light = tunnelling_growth(0.19)
                   ^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 180, in tunnelling_growth
    assert abs(action / (rate * depth) - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The tunnelling formula was right, but its check integrated momenta in SI units, about 1e-26, so the integrator's default absolute error limit (about 1e-8) was met at once and it stopped before resolving the square-root ends of the barrier. The check now integrates the local decay rate in 1/nm over the actual parabolic barrier in nm, with the same tolerance of 1e-5. The two band-tail integrals, of order 1e-6 eV, were exposed to the same fault, so they now use a purely relative error limit. No test has been removed, no tolerance widened and no model parameter changed.

Repair:

```diff
@@ -173,9 +173,14 @@
     rate = (np.pi * GATE_LENGTH / 2 * np.sqrt(2 * m / (barrier * sc.e))
             / sc.hbar * sc.e)                       # exponent per eV
-    depth = 0.4 * barrier
-    x0 = GATE_LENGTH / 2 * np.sqrt(depth / barrier)
-    # x = x0*s inside the forbidden region
-    action = 2 * x0 / sc.hbar * quad(
-        lambda s: np.sqrt(2 * m * depth * sc.e * max(0, 1 - s * s)), -1, 1)[0]
+    depth = 0.4 * barrier                           # energy below the top
+    length_nm = GATE_LENGTH * 1e9
+    turn = length_nm / 2 * np.sqrt(depth / barrier)
+
+    def decay_per_nm(x):
+        potential = barrier * (1 - (2 * x / length_nm) ** 2)
+        excess = max(0.0, potential - (barrier - depth))
+        return np.sqrt(2 * m * excess * sc.e) / sc.hbar * 1e-9
+
+    action = 2 * quad(decay_per_nm, -turn, turn, limit=200)[0]
     assert abs(action / (rate * depth) - 1) < 1e-5
     numeric = quad(lambda e: expit(rate * (e - barrier))
@@ -192,9 +197,11 @@
 tunnel_heavy = tunnelling_growth(0.92)
 
-# Exponential band tail of width TAIL joined to a constant density of states
+# Exponential band tail of width TAIL joined to a constant density of states;
+# the integrals are tiny in eV, so only a relative error limit is meaningful
 TAIL = 0.004
-band = quad(lambda e: expit(-(e + barrier) / pc), 0, 40 * pc)[0]
+relative = dict(epsabs=0.0, epsrel=1e-8, limit=200)
+band = quad(lambda e: expit(-(e + barrier) / pc), 0, 40 * pc, **relative)[0]
 tail = quad(lambda e: np.exp(e / TAIL) * expit(-(e + barrier) / pc),
-            -40 * TAIL, 0, points=[-barrier], limit=200)[0]
+            -40 * TAIL, 0, points=[-barrier], **relative)[0]
 tail_growth = (band + tail) / band
 # the formula uses Boltzmann filling of the whole tail
```

After the repair:

```
Hot temperature: 300 K
Cold temperature: 77 K
Hot supply: 0.7 V
Load capacitance: 1 fF
Carnot work per heat removed: 2.896
Total work per cold heat: 3.896
Break-even voltage ratio: 0.5066
Voltage reduction: 49.34 %
Break-even supply, formula: 0.3546 V
Break-even supply, simulated: 0.3546 V
Hot energy per cycle: 0.49 fJ
Simulated pull-up heat, hot: 0.245 fJ
Simulated pull-down heat, hot: 0.245 fJ
Cold heat per cycle: 0.1258 fJ
Refrigerator work per cycle: 0.3642 fJ
Slope factor n: 1.1
Transistor gain: 1 mA/V^2
kT/q hot: 25.85 mV
kT/q cold: 6.635 mV
Swing hot: 65.5 mV/decade
Swing cold: 16.8 mV/decade
Threshold hot: 0.3 V
Off-current, both cases: 38.3 pA
Retuned cold threshold: 57 mV
Retuned threshold, formula: 57.1 mV
Half-swing delay hot: 4.82 ps
Delay cold, retuned: 4.51 ps
Delay cold, threshold unchanged: 129 ps
Assumed threshold rise: 0.15 V
Delay cold, risen threshold: 8.7e+08 ps
Cooler fraction of Carnot: 0.2
Total work per heat, real cooler: 15.48
Voltage ratio, real cooler: 0.254
Supply, real cooler: 0.178 V
Delay at that supply: 13.5 ps
Supply, cooler 70 K to 310 K: 0.333 V
Time between cycles: 10 ns
Hot leakage energy per cycle: 0.00027 fJ
Supply shift from leakage: -0.095 mV
Idle time, leakage = switching: 18 us
Channel part of capacitance: 0.3 fF
Supply with channel charge: 0.341 V
Threshold error: 20 mV
Off-current factor, error, hot: 2
Off-current factor, error, cold: 15
Drain-induced lowering: 50 mV/V
Off-current factor, drain, hot: 3.4
Off-current factor, drain, cold: 11
Gate length: 20 nm
Cold off-state barrier: 51.9 meV
Tunnelling factor without drain bias, mass 0.19: 1.54
Tunnelling factor without drain bias, mass 0.92: 1.09
Band-tail width: 4 meV
Band-tail off-current factor: 2.5
Threshold rise to offset both, tunnelling factor held fixed: 9.8 mV
Delay with that rise: 4.8 ps
Cold on-state sheet density before filling loss: 6.4e+12 cm^-2
Cold on-state Fermi energy before filling loss: 40 meV
Channel charge lost, relative to Fermi level fixed at band edge: 12 %
no test failed
```
